Dear Martin,

A self-interstitial that glides along one close-packed row can travel far and still mix the atoms of that row very little. I derive below the correlation factor f for such a defect, first for pure glide and then for glide interrupted by changes of axis. For n glide steps on one row the result is f ≈ √(2/(πn)), which tends to zero as n grows. For reorientation at a constant rate it is f = 1/√(1 + 2n̄), where n̄ is the mean number of glide steps between reorientations. The example at the end is a ⟨111⟩ crowdion in a model contact metal.

1. PREMISES AND CONVENTIONS

(a) The lattice is body-centred cubic with lattice parameter a. The defect is one extra atom in a ⟨111⟩ row, and neighbouring sites of this row are b = √3 a/2 apart. The rows are taken as infinitely long.

(b) Atoms in a row keep their order. Each atom is assigned to a lattice site, and the site of the defect is assigned two atoms. Displacements are counted between assigned sites, so the spread of the crowdion core does not enter.

(c) A glide step moves the defect by one site, to either side with probability 1/2, independently of all earlier events.

(d) A reorientation transfers the defect to another ⟨111⟩ row through the same site. It moves no atom to another site and is not counted as a jump. The glide steps between two reorientations form a segment.

(e) If one atom is displaced in several segments, the scalar products of these displacements are taken to sum to zero on average. This is where correlations from later re-encounters are left out.

Premise (e) can be justified for the two atoms at the site where the axis changes. Let each of them take either end of the new axis with probability 1/2, independently of the past. By the symmetry of the glide steps, its displacement in the next segment is then as often +b as −b along the new axis. The scalar product with its earlier displacement averages to zero. For atoms met again in later segments, (e) remains an assumption.

The correlation factor compares the displacements of the atoms with those of uncorrelated jumps. Let R_i be the net displacement of atom i, and let J be the number of atomic jumps, each of length b. Then

    f = ⟨Σ_i R_i²⟩ / (b²⟨J⟩).        (1)

The denominator follows from squaring a sum of jump vectors. Each jump contributes b², and the products of different jumps of the same atom average to zero if the jumps are uncorrelated. In that case f = 1.

2. WHICH ATOMS HAVE MOVED

Number the sites of the row by integers, and number the atoms from left to right. With the defect at site X, let

    atom i be at site i        if i ≤ X,
    atom i be at site i − 1    if i > X.        (2)

Atoms X and X + 1 then share site X, and every other site holds one atom. When the defect steps from X to X + 1, rule (2) changes the site of one atom: atom X + 1 moves from X to X + 1. When the defect steps from X to X − 1, atom X moves from X to X − 1. Each glide step is therefore one atomic jump of length b, in the direction in which the defect moves.

Start with the defect at X = 0 and let it stand at X = m after n steps. Comparing rule (2) for the two positions gives

    m > 0:  atoms 1, …, m are displaced by +b,
    m < 0:  atoms m + 1, …, 0 are displaced by −b,
    m = 0:  no atom is displaced.

In every case |m| atoms are displaced, each by one spacing. Hence

    Σ_i R_i² = |m| b².        (3)

The path by which the defect reached m has dropped out. The reason is visible in rule (2): atom i has two possible sites in this row, i and i − 1, so each of its jumps reverses the one before. An atom that has jumped an even number of times is back where it began. An atom that has jumped an odd number of times is one spacing away.

There were n jumps, so (1) and (3) give for pure glide

    f_n = ⟨|m|⟩ / n.        (4)

The defect itself behaves differently. Its steps are independent and have zero mean, so ⟨m²⟩ = n and its mean square displacement is nb². The small factor belongs to the atoms, while the defect performs an uncorrelated walk.

That f_n vanishes can already be seen here. The Cauchy–Schwarz inequality gives ⟨|m|⟩ ≤ √⟨m²⟩ = √n, and therefore f_n ≤ 1/√n. The next section supplies the numerical factor.

3. THE MEAN DISTANCE |m|

Let m_j be the position after j steps, and let P_j be the probability that m_j = 0. If m_j is not zero, the next step raises or lowers |m_j| by 1 with equal probability, and the mean change is zero. If m_j = 0, the next step raises |m_j| by 1. Therefore

    ⟨|m_{j+1}|⟩ − ⟨|m_j|⟩ = P_j,

and summation from m_0 = 0 gives

    ⟨|m_n|⟩ = P_0 + P_1 + … + P_{n−1}.        (5)

A return to the origin needs equally many steps to the right and to the left. P_j is thus zero for odd j, and for j = 2k

    P_{2k} = u_k = C(2k, k)/4^k,        (6)

where C(2k, k) is the binomial coefficient. From (6),

    u_{k+1} = u_k (2k + 1)/(2k + 2).        (7)

Multiplying (7) by 2(k + 1) gives 2(k + 1)u_{k+1} = (2k + 1)u_k, so

    2(k + 1)u_{k+1} − 2k u_k = u_k.

The left side is the difference of successive values of 2k u_k, and this quantity is zero at k = 0. Summation gives

    u_0 + u_1 + … + u_{k−1} = 2k u_k.        (8)

For an even number of steps, n = 2k, the sum (5) contains u_0 to u_{k−1}, and ⟨|m|⟩ = 2k u_k. For an odd number, n = 2k + 1, it contains u_0 to u_k, and ⟨|m|⟩ = 2(k + 1)u_{k+1} = (2k + 1)u_k. Division by n gives the same expression in both cases:

    f_n = u_k = C(2k, k)/4^k,  with k the integer part of n/2 and n ≥ 1.        (9)

The first values are f_1 = 1, f_2 = f_3 = 1/2 and f_4 = f_5 = 3/8. A single jump has nothing to be correlated with. After two jumps the defect has returned in half of the cases, and in the other half two atoms are displaced.

4. LONG GLIDE

Stirling's formula for the factorials in (6) gives k u_k² → 1/π as k → ∞. Two monotonic sequences turn this limit into bounds. From (7), for k ≥ 1,

    (k + 1)u_{k+1}² / (k u_k²) = (2k + 1)²/(4k(k + 1)) = 1 + 1/(4k(k + 1)) > 1,

so k u_k² rises towards 1/π and lies below it. Likewise

    (k + 3/2)u_{k+1}² / ((k + 1/2)u_k²) = (2k + 1)(2k + 3)/(4(k + 1)²) = 1 − 1/(4(k + 1)²) < 1,

so (k + 1/2)u_k² falls towards 1/π and lies above it. Together,

    1/√(π(k + 1/2)) < u_k < 1/√(πk).        (10)

For even n we have k = n/2, and for odd n we have k = (n − 1)/2. Inserting these in (10) shows that for every n ≥ 2

    √(2/(π(n + 1))) < f_n < √(2/(π(n − 1))).        (11)

Both bounds have the same leading form, hence

    f_n ≈ √(2/(πn)) → 0  as n → ∞.        (12)

By (3) and (12), the summed square displacement of the atoms grows as b²√(2n/π), while that of the defect grows as nb². Their ratio is f_n.

5. GLIDE WITH REORIENTATIONS

Now let the defect change its axis from time to time. By premise (e) the contributions of the segments to Σ_i R_i² add. Let N be the number of glide steps in a segment, with mean n̄, and let N be independent of the directions of the steps. Each segment contributes ⟨|m|⟩b² to the numerator of (1) on average and n̄b² to the denominator, so

    f = ⟨|m|⟩ / n̄.        (13)

If every segment has the same length n, (13) reduces to (4), and f is given by (9). The factor then no longer falls with time. It stays at the value set by the segment length.

For segments of random length, ⟨m²⟩ = ⟨N⟩ = n̄. The Cauchy–Schwarz inequality now gives f ≤ 1/√n̄, whatever the distribution of N. The numerical factor does depend on this distribution, and a definite model is needed to find it.

Let the defect glide at the total rate ν, counting both directions, and reorient at the total rate w, counting all new axes. Both rates are constant and the events are independent. The next event is then a glide step with probability

    s = ν/(ν + w),

and a reorientation with probability 1 − s. A segment contains more than j glide steps if its first j + 1 events are all glide steps, which has probability s^(j+1). The mean length is the sum of these probabilities over j = 0, 1, 2, …:

    n̄ = s/(1 − s) = ν/w.        (14)

The mean of |m| follows from the argument that led to (5). Step number j + 1 raises the mean by P_j, provided that the segment lasts that long. Therefore

    ⟨|m|⟩ = Σ_j s^(j+1) P_j = s Σ_k u_k s^(2k) = s/√(1 − s²).        (15)

The last equality is the binomial series of (1 − s²)^(−1/2), whose coefficients are the u_k and which converges for 0 ≤ s < 1. Dividing (15) by (14),

    f = (1 − s)/√(1 − s²) = √((1 − s)/(1 + s)).

With s = n̄/(1 + n̄) from (14), this becomes

    f = 1/√(1 + 2n̄) = 1/√(1 + 2ν/w).        (16)

Two limits are instructive. If reorientation is much faster than glide, n̄ → 0 and f → 1, because nearly every segment that contains a step contains just one. If reorientation stops, n̄ → ∞ and f ≈ 1/√(2n̄) → 0, which is the result for pure glide.

In this second limit, (16) is smaller than (12) taken at n = n̄ by the factor √π/2. The square-root law is the same, but segments of random length give a different prefactor from segments of fixed length.

6. WHAT A TRACER MEASUREMENT RETURNS

Let there be x defects per atom, and let (e) also hold for displacements of one atom by different defects. Define each diffusion coefficient as the mean square displacement divided by 6t at long times t.

A defect makes νt glide steps on average. Their directions are independent with zero mean, so its mean square displacement is νtb² and

    D_d = νb²/6.        (17)

Per atom there are xνt jumps on average. By (1) the mean square displacement of an atom is f xνt b², and the tracer coefficient is

    D_t = f x D_d = (x b²/6) ν/√(1 + 2ν/w).        (18)

An analysis that sets f = 1 therefore returns f D_d in place of D_d.

For long segments, n̄ → ∞, (18) becomes

    D_t ≈ (x b²/6) √(νw/2).        (19)

The tracer coefficient measures the geometric mean of the two rates. At fixed w, a fourfold glide rate raises D_t by a factor of two, and if w goes to zero at fixed ν, D_t goes to zero with it.

This has a consequence for an Arrhenius plot. Let both rates have the same temperature-independent prefactor ν₀:

    ν = ν₀ exp(−E_g/(k_B T)),  w = ν₀ exp(−E_r/(k_B T)),

with barriers E_g for glide and E_r for reorientation. Then n̄ = exp((E_r − E_g)/(k_B T)). Define the apparent energy at constant x and b as Q = −d ln D_t/d(1/(k_B T)). The factor ν in (18) contributes E_g. The factor f contributes half the derivative of ln(1 + 2n̄), which is (E_r − E_g)n̄/(1 + 2n̄). Hence

    Q = E_g + (E_r − E_g) n̄/(1 + 2n̄).        (20)

For n̄ → ∞ this tends to (E_g + E_r)/2. In that limit the slope gives neither barrier by itself but their mean.

7. A ⟨111⟩ CROWDION IN A MODEL CONTACT METAL

Take a model body-centred cubic contact metal at T = 300 K. All its parameters are assumed: a = 0.32 nm, E_g = 0.1 eV, E_r = 0.3 eV, ν₀ = 10¹³ s⁻¹ and x = 10⁻⁹ defects per atom. The results below belong to this model.

The spacing along the row is b = 0.277 nm. The rates are ν = 2.09 × 10¹¹ s⁻¹ for glide and w = 9.12 × 10⁷ s⁻¹ for reorientation, so (14) gives a mean of

    n̄ = 2290 glide steps per segment.

The root-mean-square distance covered by the defect in a segment is b√n̄ = 13.3 nm. From (13) and (16), the mean number of atoms left displaced by one spacing is n̄f = 33.8, and the correlation factor is

    f = 1/√(1 + 2n̄) = 0.0148.

Formula (12) for segments of fixed length, taken at n = n̄, would give 0.0167.

The defect diffuses with D_d = 2.67 × 10⁻⁹ m²/s by (17), and the tracer coefficient (18) is

    D_t = 3.95 × 10⁻²⁰ m²/s.

Setting f = 1 in the analysis of this D_t would underestimate D_d by a factor of 67.7. The apparent energy (20) at constant x is Q = 0.200 eV, which lies between the two barriers and agrees with their mean to within one part in a thousand.

Yours,
Helene